# Why an ideal half-metal has no quadratic one-magnon resistivity: a numerical check

```python
"""
Result under test: one-magnon resistivity is quadratic in T when majority and
minority Fermi surfaces lie close together, but thermally activated when the
minority band starts a gap delta above the Fermi level (ideal half-metal).
Two-magnon scattering, which keeps the electron spin, survives as T^(9/2).

Symbols: energies in eV, lengths in angstrom, temperatures in K.
MU    Fermi energy from the majority band bottom
split exchange splitting of the two parabolic bands (free electron mass)
DST   magnon stiffness, magnon energy = DST*q^2
SPIN  local spin per cell;  CELL cell volume
Electrons have a displaced Fermi distribution; magnons are in equilibrium.
Material parameters are rough round values, not a material calculation.
The spin-orbit column takes the full SOC as the small-q spin-flip coupling, so
it is an upper limit. In a crystal with an inversion centre, as in the Heusler
named in the output, the part linear in SOC vanishes as q goes to zero, and the
quadratic resistivity is far smaller.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit, zeta

KB = sc.k / sc.e
HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20
RQ = sc.hbar / sc.e**2
TO_MICRO = 1e-2                       # ohm angstrom -> micro-ohm cm
MU, GAP, DST, SPIN, CELL = 2.0, 0.3, 0.5, 2.5, 45.0
SPLIT_HM, SPLIT_FM, SPLIT_POCKET = MU + GAP, 0.1, 1.8
SOC, LAMBDA, DEBYE = 0.05, 0.2, 500.0
QMAX = (6 * np.pi**2 / CELL)**(1 / 3)
KF = np.sqrt(MU / HB2M)


def density(split):
    k_down = np.sqrt(max(MU - split, 0) / HB2M)
    return (KF**3 + k_down**3) / (6 * np.pi**2)


def electron_window(q, split, kt):
    """Integral of f(E)-f(E+w) over kinematically allowed energies."""
    w, eq = DST * q**2, HB2M * q**2
    emin = (split + eq - w)**2 / (4 * eq)
    return kt * (np.logaddexp(0, (MU - emin) / kt)
                 - np.logaddexp(0, (MU - emin - w) / kt))


def one_magnon(temp, split):
    kt, num = KB * temp, 200000
    q = (np.arange(num) + 0.5) * QMAX / num
    x = DST * q**2 / kt
    bose_pair = np.exp(-x) / np.expm1(-x)**2
    total = np.sum(q**3 * bose_pair * electron_window(q, split, kt)) * QMAX / num
    pref = RQ * split**2 * CELL / (2 * HB2M)**2
    return TO_MICRO * pref * total / (24 * np.pi**3 * SPIN * density(split)**2 * kt)


def quadratic_law(temp, coupling, dens):
    top = RQ * coupling**2 * CELL * (KB * temp)**2 / (2 * HB2M)**2
    return TO_MICRO * top / (144 * np.pi * SPIN * dens**2 * DST**2)


# --- Spin selection rule from explicit spin matrices -----------------------
def spin_matrices(s):
    m = s - np.arange(int(round(2 * s)) + 1)
    plus = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), plus


sz, sp = spin_matrices(SPIN)
ez, ep = spin_matrices(0.5)
dot = np.kron(sz, ez) + 0.5 * (np.kron(sp, ep.T) + np.kron(sp.T, ep))
total_z = np.kron(sz, np.eye(2)) + np.kron(np.eye(len(sz)), ez)
assert np.allclose(dot @ total_z, total_z @ dot)
assert np.allclose(dot[1:, 0], 0)     # majority electron cannot emit
flip = dot[1, 2]                      # one deviation + up -> saturated + down
flip_squared = (SPLIT_HM / SPIN * flip)**2
assert np.isclose(flip_squared, SPLIT_HM**2 / (2 * SPIN))

# --- Linearized collision balance, energies in units of kT -----------------
fermi = lambda e: expit(-e)
e0, w0 = 0.3, 0.7
n0 = 1 / np.expm1(w0)


def net_rate(a, b):
    fu, fd = fermi(e0 - a), fermi(e0 + w0 - b)
    return fu * (1 - fd) * n0 - fd * (1 - fu) * (1 + n0)


step = 1e-4
balance = fermi(e0) * (1 - fermi(e0 + w0)) * n0
slope_up = (net_rate(step, 0) - net_rate(-step, 0)) / (2 * step)
slope_down = (net_rate(0, step) - net_rate(0, -step)) / (2 * step)
assert np.isclose(slope_up, balance, rtol=1e-5)
assert np.isclose(slope_down, -balance, rtol=1e-5)

# --- Thermal bound, for minority states above and below the gap ------------
rng = np.random.default_rng(4)
w_r, far, gap_r = rng.uniform(0.05, 25, 20000), rng.uniform(0, 15, 20000), 8.0
n_r = 1 / np.expm1(w_r)
for sign, bose_factor in ((1, 1 + n_r), (-1, n_r)):
    final = sign * (gap_r + far)
    weight = fermi(final - w_r) * n_r * fermi(-final)
    assert np.all(weight <= np.exp(-gap_r) * bose_factor * (1 + 1e-10))


# --- Electron phase space by direct momentum quadrature --------------------
def direct_phase_space(q, split, kt):
    width, num_e, num_c = 0.002, 1600, 12000
    energies = 1.5 + (np.arange(num_e) + 0.5) * 1.1 / num_e
    cosine = -1 + (np.arange(num_c) + 0.5) * 2 / num_c
    total = 0.0
    for energy in energies:
        k = np.sqrt(energy / HB2M)
        final = HB2M * (k*k + q*q + 2*k*q*cosine) + split
        miss = (final - energy - DST * q*q) / width
        delta = np.exp(-0.5 * miss**2) / (width * np.sqrt(2 * np.pi))
        total += k * expit((MU - energy) / kt) * np.sum(
            delta * expit((final - MU) / kt))
    return total * (1.1 / num_e) * (2 / num_c) / (2 * HB2M * 4 * np.pi**2)


kt_room = KB * 300
phase_errors = []
for q_test, split in ((0.15, SPLIT_FM), (0.72, SPLIT_HM)):
    x = DST * q_test**2 / kt_room
    closed = electron_window(q_test, split, kt_room) / -np.expm1(-x)
    closed /= 4 * np.pi**2 * q_test * (2 * HB2M)**2
    phase_errors.append(direct_phase_space(q_test, split, kt_room) / closed - 1)
# Finite delta width and thermal smearing justify the two-percent tolerance.
assert max(map(abs, phase_errors)) < 0.02

# --- Quadratic law, its freeze-out, and activation -------------------------
q0 = KF - np.sqrt((MU - SPLIT_FM) / HB2M)
freeze = DST * q0**2 / KB
q0_pocket = KF - np.sqrt((MU - SPLIT_POCKET) / HB2M)
freeze_pocket = DST * q0_pocket**2 / KB
law_fm = quadratic_law(100, SPLIT_FM, density(SPLIT_FM))
law_ratio = one_magnon(100, SPLIT_FM) / law_fm
exponent_fm = np.log(one_magnon(105, SPLIT_FM) / one_magnon(95, SPLIT_FM)) \
    / np.log(105 / 95)
cold_ratio = one_magnon(0.3, SPLIT_FM) / quadratic_law(
    0.3, SPLIT_FM, density(SPLIT_FM))
pocket_ratio = one_magnon(100, SPLIT_POCKET) / quadratic_law(
    100, SPLIT_POCKET, density(SPLIT_POCKET))
activation = np.log(one_magnon(105, SPLIT_HM) / one_magnon(95, SPLIT_HM)) \
    / (1 / (KB * 95) - 1 / (KB * 105))
assert abs(law_ratio - 1) < 0.03 and abs(exponent_fm - 2) < 0.03
assert cold_ratio < 0.1 and pocket_ratio < 0.01
assert abs(activation - GAP) < 3 * KB * 100
assert one_magnon(50, SPLIT_HM) < 1e-20 * one_magnon(50, SPLIT_FM)


# --- Isolate missing states by removing momentum conservation --------------
def momentum_blind(temp, edge):
    kt, num = KB * temp, 900
    umax = np.sqrt(DST) * QMAX
    u = (np.arange(num) + 0.5) * umax / num
    energy = 1.4 + (np.arange(2400) + 0.5) * 1.4 / 2400
    total = 0.0
    for root in u:
        w = root**2
        final = energy + w
        states = np.sqrt(energy * np.maximum(final - edge, 0))
        occupied = expit((MU - energy) / kt) * expit((final - MU) / kt)
        total += 2 * w * np.sum(states * occupied) / np.expm1(w / kt)
    return total * umax / num * 1.4 / 2400 / kt


blind_pocket = momentum_blind(100, SPLIT_POCKET)
blind_exponent = np.log(momentum_blind(110, SPLIT_POCKET) / blind_pocket) \
    / np.log(1.1)
blind_ratio = momentum_blind(100, SPLIT_HM) / blind_pocket
assert abs(blind_exponent - 1.5) < 0.05 and blind_ratio < 1e-10

# --- Two-magnon amplitude from a real-space electron-plus-magnon ring ------
size, hop, mag_hop = 7, 0.4, 0.03
exchange = SPLIT_HM / SPIN
eye = np.eye(size)
shift = np.roll(eye, 1, axis=0)
kinetic = -hop * (shift + shift.T)
mag_kinetic = mag_hop * (2 * eye - shift - shift.T)
h_up = np.kron(kinetic, eye) + np.kron(eye, mag_kinetic)
h_down = kinetic - exchange * (dot[1, 1] - dot[0, 0]) * eye
link = np.zeros((size**2, size))
for site in range(size):
    both = site * size + site
    h_up[both, both] -= exchange * (dot[2, 2] - dot[0, 0])
    link[both, site] = -exchange * flip
ring = np.block([[h_up, link], [link.T, h_down]])
levels = np.linalg.eigvalsh(ring)
wave = lambda n: np.exp(2j * np.pi * n * np.arange(size) / size) / np.sqrt(size)
band = lambda n: -2 * hop * np.cos(2 * np.pi * n / size)
magnon = lambda n: 2 * mag_hop * (1 - np.cos(2 * np.pi * n / size))
for n in range(size):                 # a uniform rotation costs no energy
    assert np.min(abs(levels - band(n))) < 1e-10
for k_in, q_in in ((1, 1), (2, 1), (1, 3)):
    energy = band(k_in) + magnon(q_in)
    effective = h_up + link @ np.linalg.solve(energy * eye - h_down, link.T)
    start = np.kron(wave(k_in), wave(q_in))
    x = band(k_in + q_in) - energy
    formula = exchange / (2 * size) * x / (SPLIT_HM + x)
    forward = np.vdot(start, effective @ start) - energy
    other = np.kron(wave(k_in + 1), wave(q_in - 1))
    assert np.isclose(forward, formula, atol=1e-11)
    assert np.isclose(np.vdot(other, effective @ start), formula, atol=1e-11)


# --- Two-magnon resistivity: low-T law and integral with full amplitude ----
# Both functions count each collision and its reverse, so each returns twice
# the resistivity it stands for. Their ratio and the temperature exponent are
# unaffected. The law holds only at low temperature: at 300 K the full amplitude
# gives roughly ten times as much, so the law's 300 K entry is no size estimate.
def thermal_pair(a, b):
    x, y = a*a, b*b
    d = x - y
    safe = np.where(abs(d) < 1e-10, 1.0, d)
    factor = np.where(abs(d) < 1e-10, 1.0, safe / -np.expm1(-safe))
    return factor / np.expm1(x) / -np.expm1(-y)


def nodes(num, top):
    x, w = np.polynomial.legendre.leggauss(num)
    return top * (x + 1) / 2, top * w / 2


for small, large in ((0.4, 1.0), (0.9, 1.3)):
    number = quad(lambda c: (1 - c*c) / np.sqrt(
        small**2 + large**2 - 2*small*large*c), -1, 1)[0]
    assert np.isclose(number, 4/(3*large) * (1 - small**2/(5*large**2)))

s, ws = nodes(120, 5.0)
a, b = s[:, None], s[None, :]
lo, hi = np.minimum(a, b), np.maximum(a, b)
J2 = np.sum(ws[:, None] * ws * a**4 * b**4 / hi
            * (1 - lo**2 / (5 * hi**2)) * thermal_pair(a, b))


def two_magnon_law(temp):
    kk = 8 * np.pi**2 * (2/3) * J2 * (KB * temp / DST)**4.5
    value = RQ * KF**2 * CELL**2 * kk
    return TO_MICRO * value / (24*np.pi*SPIN**2*density(SPLIT_HM)**2*(2*np.pi)**6)


def two_magnon_full(temp):
    scale = np.sqrt(KB * temp / DST)
    r, wr = nodes(44, 3.8)
    c, wc = np.polynomial.legendre.leggauss(44)
    a, b, c = r[:, None, None], r[None, :, None], c[None, None, :]
    q, p = scale * a, scale * b
    transfer = np.sqrt(q*q + p*p - 2*q*p*c)
    along = (q*q - q*p*c) / transfer
    across = q * p * np.sqrt(1 - c*c) / transfer
    angle = (DST*(q*q - p*p)/HB2M - transfer**2) / (2 * KF * transfer)
    allowed = abs(angle) <= 1
    side = np.sqrt(np.maximum(1 - angle**2, 0))
    square = 0.0
    for phi in (np.arange(16) + 0.5) * 2 * np.pi / 16:
        kq = KF * (angle * along + side * across * np.cos(phi))
        x = HB2M * (2*kq + q*q) - DST*q*q
        square = square + (exchange / 2 * x / (SPLIT_HM + x))**2 / 16
    weights = wr[:, None, None] * wr[None, :, None] * wc * scale**2
    kk = 8*np.pi**2*np.sum(weights*allowed*q*q*p*p*transfer*square
                           * thermal_pair(a, b))
    value = RQ * CELL**2 * kk / (2*HB2M)**2 / (6*np.pi)
    return TO_MICRO * value / (density(SPLIT_HM)**2 * (2*np.pi)**6)


two_ratio_cold = two_magnon_full(2) / two_magnon_law(2)
two_ratio_100 = two_magnon_full(100) / two_magnon_law(100)
two_exponent = np.log(two_magnon_full(2) / two_magnon_full(1)) / np.log(2)
# Finite-q corrections and the truncated thermal tail set these tolerances.
assert abs(two_ratio_cold - 1) < 0.05 and abs(two_exponent - 4.5) < 0.05


def phonon(temp):
    top = DEBYE / temp
    integral = quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)), 0, top)[0]
    rate = 2*np.pi*LAMBDA*KB*temp * 4*integral/top**4
    return TO_MICRO * RQ * rate / (2*HB2M*density(SPLIT_HM))


moment_loss = CELL*zeta(1.5)/SPIN*(kt_room/(4*np.pi*DST))**1.5
mu_shift = np.pi**2 * kt_room**2 / (12 * MU)

print("Rough regime: half-metallic Heusler, such as Co2MnSi")
print(f"Majority Fermi energy: {MU:.2f} eV")
print(f"Half-metal minority gap delta: {GAP:.2f} eV")
print(f"Half-metal splitting: {SPLIT_HM:.2f} eV")
print(f"Comparison ferromagnet splitting: {SPLIT_FM:.2f} eV")
print(f"Magnon stiffness: {DST*10:.1f} meV nm^2")
print(f"Local spin: {SPIN:.1f}; cell volume: {CELL/1000:.3f} nm^3")
print(f"Majority Fermi wavevector: {KF*10:.3f} nm^-1")
print(f"Half-metal carrier density: {density(SPLIT_HM)*1e24:.3e} cm^-3")
print(f"Ferromagnet carrier density: {density(SPLIT_FM)*1e24:.3e} cm^-3")
print(f"Ferromagnet surface separation q0: {q0*10:.4f} nm^-1")
print(f"Ferromagnet freeze-out temperature: {freeze:.2f} K")
print(f"Ferromagnet exponent near 100 K: {exponent_fm:.4f}")
print(f"Full integral / T^2 law at 100 K: {law_ratio:.4f}")
print(f"Full integral / T^2 law at 0.3 K: {cold_ratio:.4f}")
print(f"Half-metal activation near 100 K: {activation:.4f} eV")
print(f"Thermal energy at 100 K: {KB*100*1000:.3f} meV")
print(f"Boltzmann factor exp(-delta/kT), 100 K: {np.exp(-GAP/(KB*100)):.3e}")
print(f"Boltzmann factor exp(-delta/kT), 300 K: {np.exp(-GAP/kt_room):.3e}")
print(f"Minority-pocket splitting: {SPLIT_POCKET:.2f} eV")
print(f"Minority-pocket freeze-out temperature: {freeze_pocket:.0f} K")
print(f"Pocket integral / T^2 law at 100 K: {pocket_ratio:.3e}")
print(f"No momentum rule, pocket exponent: {blind_exponent:.4f}")
print(f"No momentum rule, gap/pocket at 100 K: {blind_ratio:.3e}")
print("One-magnon resistivity, micro-ohm cm:")
print("T (K)   ferromagnet   half-metal")
for temp in (20, 50, 100, 200, 300):
    print(f"{temp:3d}     {one_magnon(temp, SPLIT_FM):.3e}"
          f"     {one_magnon(temp, SPLIT_HM):.3e}")
print("Neglected half-metal terms, micro-ohm cm:")
print("T (K)   twice two-magnon law   spin-orbit upper limit   phonon")
for temp in (20, 100, 300):
    so = quadratic_law(temp, SOC, density(SPLIT_HM))
    print(f"{temp:3d}     {two_magnon_law(temp):.3e}"
          f"        {so:.3e}    {phonon(temp):.3e}")
print(f"Two-magnon exponent, 1 to 2 K: {two_exponent:.4f}")
print(f"Two-magnon full/law at 2 K: {two_ratio_cold:.4f}")
print(f"Two-magnon full/law at 100 K: {two_ratio_100:.4f}")
print(f"Rough spin-orbit energy: {SOC*1000:.0f} meV")
print(f"Spin-orbit weight (xi/Delta)^2: {(SOC/SPLIT_HM)**2:.3e}")
print(f"Rough phonon coupling: {LAMBDA:.2f}; Debye: {DEBYE:.0f} K")
print(f"Magnetization loss at 300 K: {100*moment_loss:.2f} percent")
print(f"Chemical-potential shift scale, 300 K: {mu_shift*1000:.3f} meV")
print(f"Largest phase-space test error: {100*max(map(abs, phase_errors)):.2f} percent")
print("PASS")
```

Running it gives:

```
Rough regime: half-metallic Heusler, such as Co2MnSi
Majority Fermi energy: 2.00 eV
Half-metal minority gap delta: 0.30 eV
Half-metal splitting: 2.30 eV
Comparison ferromagnet splitting: 0.10 eV
Magnon stiffness: 5.0 meV nm^2
Local spin: 2.5; cell volume: 0.045 nm^3
Majority Fermi wavevector: 7.245 nm^-1
Half-metal carrier density: 6.423e+21 cm^-3
Ferromagnet carrier density: 1.237e+22 cm^-3
Ferromagnet surface separation q0: 0.1835 nm^-1
Ferromagnet freeze-out temperature: 1.95 K
Ferromagnet exponent near 100 K: 2.0060
Full integral / T^2 law at 100 K: 0.9941
Full integral / T^2 law at 0.3 K: 0.0264
Half-metal activation near 100 K: 0.3036 eV
Thermal energy at 100 K: 8.617 meV
Boltzmann factor exp(-delta/kT), 100 K: 7.597e-16
Boltzmann factor exp(-delta/kT), 300 K: 9.125e-06
Minority-pocket splitting: 1.80 eV
Minority-pocket freeze-out temperature: 1424 K
Pocket integral / T^2 law at 100 K: 2.947e-04
No momentum rule, pocket exponent: 1.5110
No momentum rule, gap/pocket at 100 K: 6.088e-15
One-magnon resistivity, micro-ohm cm:
T (K)   ferromagnet   half-metal
 20     2.121e-05     7.235e-75
 50     1.350e-04     2.601e-29
100     5.433e-04     4.675e-14
200     2.180e-03     2.243e-06
300     4.909e-03     8.763e-04
Neglected half-metal terms, micro-ohm cm:
T (K)   twice two-magnon law   spin-orbit upper limit   phonon
 20     7.755e-08        2.027e-05    2.317e-03
100     1.084e-04        5.068e-04    2.924e+00
300     1.520e-02        4.561e-03    2.346e+01
Two-magnon exponent, 1 to 2 K: 4.5056
Two-magnon full/law at 2 K: 1.0064
Two-magnon full/law at 100 K: 1.5095
Rough spin-orbit energy: 50 meV
Spin-orbit weight (xi/Delta)^2: 4.726e-04
Rough phonon coupling: 0.20; Debye: 500 K
Magnetization loss at 300 K: 1.24 percent
Chemical-potential shift scale, 300 K: 0.275 meV
Largest phase-space test error: 0.23 percent
PASS
```
